Krylov solvers for the Sternheimer equation at real and complex frequencies

**Krylov solvers for the frequency-dependent Sternheimer equation: real, broadened and imaginary frequencies**

**1. Two levels**

Take a response problem with two transition energies a < b, equally coupled:

(A − z) x = f,  A = diag(a, b),  f = (1, 1)/√2.

Write c = (a+b)/2 and d = (b−a)/2. The first step of conjugate gradients (CG) from x = 0 is x₁ = f/D₁ with D₁ = fᵀ(A − z)f = c − z. The residual r₁ = f − (A − z)f/D₁ has components

(1/√2)[1 − (E − z)/(c − z)] = (1/√2)(c − E)/(c − z),  E = a, b,

and |c − E| = d for both, so ‖r₁‖ = d/|c − z|.

For real z = ω < a the denominator exceeds d and the residual falls. For a < ω < b it is below d and the residual grows. At ω = c the step divides by zero, although A − c = diag(−d, d) has condition number 1. With z = ω + iη the growth is limited to d/η. With z = iu and a > 0 the residual d/√(c² + u²) is below 1 and falls with u.

The step length γ can instead be chosen to minimise ‖f − γ(A − z)f‖. Since ‖(A − z)f‖² = |c − z|² + d², the minimum squared is 1 − |c − z|²/(|c − z|² + d²), that is 1/ρ² = 1 + |c − z|²/d². At z = c this method survives but gains nothing. A second CG step, when it exists, solves any two-level problem exactly. So does minimising the residual over all x in the span of f and Af when z is not a level, whereas repeating the one-parameter step does not. Failure above the gap is therefore not absolute.

**2. The equation and the assumptions**

Hartree atomic units are used. Put ψ = e^(−iε_v t)(ψ_v + x₊e^(−iωt) + x₋e^(iωt)) into i∂ψ/∂t = [H + ΔV(e^(−iωt) + e^(iωt))]ψ. The first-order terms in e^(∓iωt) give (ε_v ± ω)x± = Hx± + ΔVψ_v. Projection on the conduction space with P_c, which commutes with H, gives

(A − z)x = f,  A = H − ε_v,  f ∝ −P_c ΔV ψ_v,  z = ±ω.

A switching factor e^(ηt) adds iη to z, and imaginary-frequency response has z = iu. A is taken real symmetric and f real with ‖f‖ = 1. ΔV is fixed (no self-consistency), the start is x = 0, and there is no preconditioner. With eigenpairs (E_n, φ_n) of A on the conduction space, the spectral measure μ puts weight (φ_nᵀf)² at E_n. All E_n lie in [a, b] with a = min_c(ε_c − ε_v) > 0. The threshold a belongs to the state v and equals the gap only for the top valence state. The branch z = −ω is always below it.

**3. Residual polynomials and pivots**

Set q₁ = f and orthogonalise Aq_k against the earlier vectors. For j < k−1, q_jᵀAq_k = (Aq_j)ᵀq_k = 0, because Aq_j lies in the span of q₁…q_{j+1}. The Lanczos recurrence therefore has three terms:

β_k q_{k+1} = (A − α_k)q_k − β_{k−1}q_{k−1},  or  AQ_k = Q_kT_k + β_k q_{k+1}e_kᵀ,

with T_k = Q_kᵀAQ_k real tridiagonal. Each vector is q_{k+1} = π_k(A)f for a real polynomial of degree k obeying the same recurrence, and q_{j+1}ᵀq_{k+1} = ∫π_jπ_k dμ = δ_jk. None of this depends on z.

The Galerkin iterate is x_k = Q_k y with Q_kᵀr_k = 0. Inserting the Lanczos relation in r_k = f − (A − z)Q_k y gives (T_k − z)y = e₁ and r_k = −β_k y_k q_{k+1}. Any Krylov residual is p(A)f with p(E) = 1 − (E − z)×(polynomial of degree k−1), so p(z) = 1. Here p ∝ π_k, hence

r_k = q_{k+1}/π_k(z),  ρ_k^G = ‖r_k‖ = 1/|π_k(z)|.  (1)

Define D_k = −β_k π_k(z)/π_{k−1}(z). Dividing β_kπ_k = (z − α_k)π_{k−1} − β_{k−1}π_{k−2} by −π_{k−1} gives

D_k = α_k − z − β_{k−1}²/D_{k−1},  D₁ = α₁ − z.  (2)

This is Gaussian elimination on a tridiagonal matrix: T_k − z = LDLᵀ, with L unit lower bidiagonal and l_j = β_j/D_j below the diagonal. Then det(T_k − z) = D₁…D_k = (−1)^k β₁…β_k π_k(z), so the zeros of π_k are the eigenvalues of T_k, the Ritz values. These are Rayleigh quotients of A and lie in [a, b].

CG is this factorisation done step by step. Let S = Q_kL^(−T). Then Sᵀ(A − z)S = L⁻¹(T_k − z)L^(−T) = D, and SLᵀ = Q_k reads s_j = q_j − l_{j−1}s_{j−1}. With g = L⁻¹e₁, g_{j+1} = −l_jg_j = g_jπ_{j−1}/π_j, so g_j = 1/π_{j−1}(z) and r_{j−1} = g_jq_j by (1). The iterate is x_k = SD⁻¹g = Σ_j s_jg_j/D_j. Setting p_j = g_js_j and using −l_{j−1} = g_j/g_{j−1} and r_{j−1}ᵀr_{j−1} = g_j²:

x_j = x_{j−1} + p_j/D_j,
p_j = r_{j−1} + (r_{j−1}ᵀr_{j−1}/r_{j−2}ᵀr_{j−2}) p_{j−1},
D_j = p_jᵀ(A − z)p_j / r_{j−1}ᵀr_{j−1}.

For real z this is CG. For complex z the products are transposes without conjugation, and the method is COCG. The conjugated product gives S†(A − z)S = (L*)⁻¹(T_k − z)L^(−T) = (L*)⁻¹LD, which is lower triangular with diagonal D but not diagonal when L is complex. The step length survives conjugation, D_j = p_j†(A − z)p_j / r_{j−1}†r_{j−1}. The coefficient of p_{j−1}, however, is g_j²/g_{j−1}², not the ratio |g_j|²/|g_{j−1}|² of conjugated products, so the usual Hermitian update is wrong once η ≠ 0 or u ≠ 0. The one-sided condition p_{j−1}†(A − z)p_j = 0 gives the coefficient −p_{j−1}†(A − z)r_{j−1} / p_{j−1}†(A − z)p_{j−1}, and with it conjugated products reproduce the same iterates.

**4. First contribution: the sign of the curvature**

For real ω let F(x) = ½xᵀ(A − ω)x − fᵀx, whose gradient is −r. Along p, F(x + γp) − F(x) = −γpᵀr + ½γ²pᵀ(A − ω)p. Since s_j is q_j plus earlier vectors, p_jᵀr_{j−1} = g_j² = rᵀr. With γ = 1/D,

ΔF = −rᵀr/D + rᵀr/(2D) = −rᵀr/(2D).  (3)

For ω < a every curvature is positive, F is bounded below, and each step lowers F, which differs from ½eᵀ(A − ω)e (e the error) by a constant. For a < ω < b the solution is a saddle of F, and a step with D < 0 lands on a maximum along its line. The number of negative eigenvalues of a real symmetric matrix is the largest dimension of a subspace on which its quadratic form is negative definite, and the invertible change of variables Lᵀ preserves that dimension. The number of negative pivots among the first k steps therefore equals the number of Ritz values of T_k below ω.

A negative pivot alone does no arithmetic harm: it removes the guarantee of monotone progress but leaves (1) valid.

**5. Second contribution: small pivots**

By the determinant formula, step k breaks down exactly when ω is a Ritz value of T_k, and by (1) the residual spikes when ω is close enough to one that |π_k(ω)| is small. Near a Ritz value that has already converged to a level, π_k is steep and this window can be negligibly narrow. Ritz values move from step to step and need not be eigenvalues of A, so this happens with A − ω nonsingular. Breakdown cannot happen for ω < a. The residual can still exceed 1 there, though not √((b − ω)/(a − ω)): F falls at every step, so ‖r‖² ≤ (b − ω) eᵀ(A − ω)e ≤ (b − ω) fᵀ(A − ω)⁻¹f ≤ (b − ω)/(a − ω). As an example, for two levels with weights 0.99 at a and 0.01 at b, ‖r₁‖ = β₁/(α₁ − ω) = 0.199d/(0.02d + a − ω), which tends to 9.95 as ω → a.

For Im z = η > 0, Im D₁ = −η. If Im D_{k−1} < 0 then Im(1/D_{k−1}) > 0, and (2) gives Im D_k = −η − β_{k−1}² Im(1/D_{k−1}) ≤ −η. No pivot vanishes. Also β_k = q_{k+1}ᵀ(A − c)q_k ≤ d and |y_k| ≤ ‖(T_k − z)⁻¹‖ ≤ 1/η, so ρ_k^G ≤ d/η.

The minimal-residual (MR) iterate has no pivots. Write p = Σ_{j≤k} c_jπ_j, so that ‖p(A)f‖² = Σ|c_j|² under the constraint Σc_jπ_j(z) = 1. Cauchy–Schwarz gives 1 ≤ Σ|c_j|² Σ|π_j(z)|², with equality for c_j ∝ π_j(z)*:

(ρ_k^MR)^(−2) = Σ_{j≤k}|π_j(z)|² = Σ_{j≤k}(ρ_j^G)^(−2).  (4)

So ρ_k^G ≥ ρ_k^MR, and where CG breaks down, π_k(ω) = 0, MR stagnates for one step. Breakdown is curable by changing the method or, in exact arithmetic, by any η > 0. In floating point a very small η leaves a near-zero pivot: at the breakdown frequency of the 400-site ring of section 8, double-precision COCG reaches a residual of 10⁻⁶ in 70 to 80 steps for η = 10⁻⁶ Ha, the exact count depending on rounding, but does not reach it within 400 steps for η = 10⁻¹¹ Ha.

**6. Third contribution: the position of z relative to the spectrum**

Let t = (z − c)/d = (w + 1/w)/2 with R = |w| ≥ 1. Then t ∓ 1 = (w ∓ 1)²/(2w), and |w − 1|² + |w + 1|² = 2R² + 2, so |t − 1| + |t + 1| = R + 1/R:

cosh(ln R) = (|z − a| + |z − b|)/(2d).  (5)

R labels the ellipse with foci a and b through z, and R = 1 on the segment.

*Upper bounds.* The Chebyshev polynomial is 𝒯_k(t) = (w^k + w^(−k))/2. It is at most 1 in modulus on [−1, 1], and |𝒯_k(t)| ≥ (R^k − R^(−k))/2. The trial p(E) = 𝒯_k((E − c)/d)/𝒯_k(t) has p(z) = 1, so for every f

ρ_k^MR ≤ 1/sinh(k ln R).  (6)

For Galerkin, e_kᵀh(T_k)e₁ = 0 for any polynomial h of degree ≤ k−2, because each factor of a tridiagonal matrix moves e₁ by one row. Hence |y_k| ≤ max|1/(E − z) − h(E)| = max|p(E)/(E − z)| with p of degree k−1 and p(z) = 1, and ρ_k^G ≤ d/[δ_z sinh((k−1) ln R)], δ_z being the distance from z to [a, b].

*No polynomial has a better rate on the whole interval.* For p of degree k, p(t(w))/w^k is analytic for |w| > 1 including infinity. Its modulus is therefore bounded by its maximum on |w| = 1, where t runs over [−1, 1]. This is the Bernstein inequality |p(z)| ≤ R^k max|p|, and p(z) = 1 forces max|p| ≥ R^(−k). The Chebyshev trial, about 2R^(−k) for large k, has this rate, but for complex z its constant need not be the best: with the a and b of section 8, z = 0.5 + 0.08i Ha and k = 20, it gives 0.20, a polynomial with max|p| = 0.117 exists, and R^(−k) = 0.101.

*Lower bound for a given f.* For constant α = c and β = d/2 the recurrence is π_k = 2tπ_{k−1} − π_{k−2}, solved by U_k = (w^(k+1) − w^(−k−1))/(w − 1/w). On the segment w = e^(iφ) and U_k = sin((k+1)φ)/sin φ, orthonormal under (2/π)sin²φ dφ on [0, π]. With E = c + d cos φ and d sin φ = √((E−a)(b−E)), this is the semicircle density σ(E) = 2√((E−a)(b−E))/(πd²). If μ has a density μ′ ≥ mσ with m > 0, then ∫|p|²dμ ≥ m∫|p|²σ dE for every p, and (4) applied to σ gives

ρ_k^G ≥ ρ_k^MR ≥ [m/Σ_{j≤k}|U_j(t)|²]^(1/2).  (7)

For R > 1 the sum grows as R^(2k), so upper and lower bounds share one rate. The count to reach residual ε is n ≈ ln(C/ε)/ln R, with C between k-independent limits. If ρ^G is geometric with ratio 1/R, the sum in (4) is a geometric series and ρ^MR/ρ^G → √(1 − R^(−2)).

The four regimes follow from (5).

Real ω < a. With κ = (b − ω)/(a − ω), 2d = (a − ω)(κ − 1) and the right side is (κ+1)/(κ−1). R = (√κ+1)/(√κ−1) satisfies (5), since (√κ+1)² + (√κ−1)² = 2(κ+1). For large κ, ln R ≈ 2/√κ.

Inside the band, η ≪ min(ω − a, b − ω). Expanding, |z − a| ≈ (ω − a) + η²/(2(ω − a)) and likewise for b. With s² = (ω − a)(b − ω), 1/(ω − a) + 1/(b − ω) = 2d/s², so the right side is 1 + η²/(2s²). Comparing with cosh x ≈ 1 + x²/2,

ln R ≈ η/s,  n ≈ (s/η) ln(C/ε).  (8)

At threshold, z = a + iη, η ≪ d. Now |z − a| = η and |z − b| = 2d + O(η²), the right side is 1 + η/(2d), and ln R ≈ √(η/d).

Imaginary z = iu. The right side is [√(a²+u²) + √(b²+u²)]/(2d), increasing in u. For u ≪ a it rises only by u²(1/a + 1/b)/(4d), so little is gained until u is comparable with a. For u ≫ b, R ≈ 2u/d.

At η = 0 inside the band, |U_j| ≤ 1/sin φ = d/s, and (7) gives ρ_k^MR ≥ (s/d)√(m/(k+1)). No Krylov method then converges geometrically while the spectrum looks continuous and μ′ ≥ mσ holds over the whole of [a, b]. The condition matters: for two semicircle bands of equal weight on [0.2, 0.8] and [1.6, 2.1] Ha, the real frequency 1.2 Ha in the gap between them needs only 31 Galerkin steps to reach a residual of 10⁻⁶. This contribution survives the cure of breakdown.

**7. The condition number**

A − z is normal, with eigenvalues E_n − z, so κ₂ = max|E − z|/min|E − z|. For z = iu, κ₂² = (b² + u²)/(a² + u²) = 1 + (b² − a²)/(a² + u²), which falls monotonically to 1: the shift adds u² to every squared singular value and helps the smallest most in proportion. Inside a dense band with ω < c, κ₂ ≈ (b − ω)/η, and (8) reads n ≈ κ₂ (s/(b − ω)) ln(C/ε). The count is linear in κ₂ inside the band and goes as √κ, up to the slowly varying factor ln(C/ε), below the gap and at threshold (κ₂ ≈ 2d/η, ln R ≈ √(2/κ₂)). The condition number alone does not fix the work.

**8. A model insulator**

Take a ring with alternating site energies ±Δ and hopping −τ, Δ = 0.1 Ha, τ = 1 Ha. For each k the Bloch matrix h has diagonal (Δ, −Δ) and off-diagonal −2τ cos k, with h² = ε_k² = Δ² + 4τ²cos²k. The top valence state has cos k = 0 and energy −Δ, and lives on the −Δ sites. So E = ε_k + Δ, a = 0.2 Ha (5.442 eV), b = 2.1025 Ha, c = 1.1512 Ha, d = 0.9512 Ha. For ΔV on one −Δ site, the weight of a conduction state is the diagonal element of the projector (1 + h/ε_k)/2 on that site, ∝ 1 − Δ/ε_k. With ε_m = b − Δ, 2τ cos k = √(ε² − Δ²) and 2τ sin k = √(ε_m² − ε²), so |dk| = ε dε/√((ε² − Δ²)(ε_m² − ε²)). For the infinite ring, with Z = ∫(1 − Δ/ε_k)dk = 1.3518 over [0, π/2],

μ′/σ = πd²/[2Z (ε_m − ε) √((ε + Δ)(ε + ε_m))],

whose minimum over the band is m = 0.549. The numerical check runs the solvers on this model.

A 400-site ring is solved in real space with bP_v added to A, P_v being the valence projector; this places the valence eigenvalues in [a, b] too. There (1), (3), (4), the inertia count and κ₂(iu) are asserted. In 20 CG steps ω = 0.1 Ha gives no negative pivot and no residual above its initial value 1, while ω = 0.5 Ha gives 5 negative pivots and a spike to 10.6. At ω = 0.326534 Ha, the lowest Ritz value of T₅, the fifth pivot is 2×10⁻¹⁴ Ha, zero to rounding, with the nearest conduction level 0.0134 Ha away (the nearest eigenvalue of the augmented matrix, a shifted valence level on which f has no weight, is 0.0024 Ha away). The MR residual is 0.24332 at both steps 4 and 5.

An 80000-site ring, with 20000 levels spaced 1.5×10⁻⁴ Ha near ω = 0.5 Ha (13.6 eV), is run in its eigenbasis. MR residuals come from the CG or COCG residuals through (4). Bound (7) is proved for the continuous density; the program asserts that it and (6) hold on this ring at every step of every run with R > 1, and that the decay rate measured between residuals 10⁻⁴ and 10⁻⁸ equals ln R within 0.5 % of ln R. The printed values agree to five decimals. Counts are for ε = 10⁻⁶, ln(1/ε) = 13.816.

z (Ha)         κ₂      ln R      n_G    n_MR
−0.5           3.7     1.1489    12     12
0              10.5    0.6376    22     21
0.19           191     0.1449    86     81
0.1i           9.4     0.6573    21     21
0.5i           4.0     0.8862    16     16
2i             1.44    1.6018    9      9
0.5 + 0.08i    20.1    0.1145    122    115
0.5 + 0.02i    80.1    0.0288    483    433
0.5 + 0.01i    160     0.0144    966    843
0.5 + 0.005i   320     0.0072    1932   1638
0.2 + 0.08i    23.8    0.2920    46     44
0.2 + 0.01i    190     0.1026    121    113
0.2 + 0.005i   381     0.0725    167    153

For η = 0.01 Ha (0.272 eV) at ω = 0.5 Ha: s = √(0.3 × 1.6025) = 0.6934 Ha, η/s = 0.01442, and with C = 1 the law gives 13.816 × 0.6934/0.01 = 958, which is 0.8 % below the measured 966. Then ln C ≈ 966 × 0.01442 − 13.816 = 0.11. The bounds confine n_MR to between 839 and 1007, and it is 843. The MR saving follows from the ratio √(1 − R^(−2)): 1 − e^(−0.02884) = 0.02843, and −ln(0.02843)/(2 × 0.01442) = 123, equal to 966 − 843. Halving η multiplies n_G by 1.984, 1.996, 2.000, 2.000. The bound d/η on spikes is loose: 190 at η = 0.005 Ha against an observed 9.5.

At threshold the ratios are 1.37 to 1.40, below √2 = 1.414. For the semicircle, C = |w − 1/w|/R = 2|t² − 1|^(1/2)/R ≈ 2√(2η/d), so ln C drops by ½ ln 2 = 0.35 per halving. The ring's density also vanishes as √(E − a), and it is conjectured that the same factor acts. The data are consistent: n ln R falls from 121 × 0.10262 = 12.42 to 167 × 0.07253 = 12.11.

At η = 0, 2000 CG steps never bring the residual below 0.564, and it spikes to about 4×10³. The MR residual is 0.03565 at k = 500 and 0.01783 at k = 2000, a halving that matches the k^(−1/2) scaling of the lower bound (observed here; the bound only forbids faster decay); the lower bound is 0.7289 × √(0.5487/2001) = 0.01207. The 520 negative pivots are a fraction 0.26. For the semicircle the Ritz values are c + d cos(jπ/(k+1)), and the fraction below ω tends to arccos((c − ω)/d)/π = arccos(0.6846)/π = 0.260. The agreement for the ring is observed, not derived.

**9. Fourth contribution: discreteness**

If f has weight on M distinct levels, the Krylov space has dimension at most M, and in exact arithmetic MR, and CG barring an exact breakdown, end within M steps when z is not a level. In exact arithmetic law (8) must therefore fail when it predicts n > M. In double precision the count can exceed M, by about a fifth near the top of the band of the 400-site ring. The 400-site ring has M = 100, spacing δ = 0.0298 Ha near ω = 0.5 Ha, and its nearest level 0.0121 Ha away. In its eigenbasis it needs n = 65, 71, 75, 77, 77 steps for η = 0.08, 0.02, 0.005, 10⁻⁴, 0 Ha, against 120, 479, 1916, 95791 and no finite value from the continuum law. Plain CG on the indefinite system converges in 77 steps, through spikes up to 24; the last three counts are floating-point ones, delayed a few steps by loss of orthogonality and sensitive to rounding. With fully reorthogonalised Lanczos vectors the five counts are 65, 71, 72, 73, 73.

The law already fails at η = 0.08 Ha, which is 2.7 spacings, so η > δ is not sufficient. A heuristic, offered as a conjecture, gives the order of magnitude. The semicircle Ritz values are spaced by πs/(k+1) near ω, and once this falls to δ the polynomial can place a zero on each nearby level. That occurs at k ≈ πs/δ. With δ = (2π/N)|dε/dk| on an N-site ring, πs/δ = (N/2) ε/√((ε + Δ)(ε + ε_m)). For N = 400 this is 73 at ω = 0.5 Ha, and it runs from 31 at the bottom of the band to 138 at the top. The top value exceeds M, so the estimate does not predict the plateau in general and its agreement with the plateau at this one ω should not be read as a law: once the lowest levels are resolved the Ritz values leave the semicircle distribution. On this heuristic the spectrum looks continuous only up to a k of the order of the smallest value of πs/δ over the band. Asking for a count near 31 gives η of order s ln(1/ε)/31 ≈ 0.3 Ha for the small ring. This is a rough figure, because (8) assumes η ≪ ω − a = 0.3 Ha. The small and large rings need 47 and 51 steps at η = 0.2 Ha and both need 35 at η = 0.3 Ha. For the large ring the smallest value is about 6×10³ (1.5×10⁴ at ω = 0.5 Ha), above every count in the table. The relevant δ is the spacing of the levels that f couples to; at fixed crystal momentum these are discrete interband energies.

**10. Weighing the contributions**

Three rows have similar κ₂ and very different cost: 86 steps at z = 0.19 Ha (κ₂ = 191), 121 at 0.2 + 0.01i Ha (190), and 966 at 0.5 + 0.01i Ha (160). In the last case pivots are bounded away from zero and spikes stay below 7.6. Passing from COCG to MR, which removes spikes and breakdown altogether, saves 13 % of the 966 steps. In the dense regime, with f weighted over the whole of [a, b] in the sense of (7), the cost is set by (5) (with gaps between conduction bands, (5) enters only through the upper bounds): the residual polynomial must equal 1 at z while being small on the spectrum a distance η away, and by (7) and (8) its degree then grows as s/η. At ω = 0.5 Ha the product n_Gη stays near s ln(1/ε) = 9.6 Ha (9.76 to 9.66 Ha in the table), so spectral resolution is paid for linearly in applications of H. For MR the factor √(1 − R^(−2)) ≈ √(2η/s) adds a logarithmic correction, and n_MRη falls from 9.2 Ha at η = 0.08 Ha to 8.2 Ha at η = 0.005 Ha. The growth of the MR count ends once √(2η/s) is down to the order of ε, because the MR residual still decays slowly at η = 0 (section 8); for ε = 10⁻⁶ this means η below about 10⁻¹² Ha, far smaller than any broadening in the table. For b ≫ ω, s ≈ √((ω − a)b), and the unpreconditioned count grows as the square root of the basis cutoff, provided f has weight up to b in the sense of (7). An imaginary frequency moves z to larger ellipses and is never slower in rate than the static problem, but it yields the response on the imaginary axis only; real-axis spectra need a continuation that is a separate problem. A preconditioner changes the Krylov space and in general destroys its independence of z (the fixed inverse (A − z₀)⁻¹ is an exception, since (A − z₀)⁻¹(A − z) = 1 + (z₀ − z)(A − z₀)⁻¹), and the counts derived here do not carry over to it.

Values computed for the example and the checks

```
Delta=0.1 Ha tau=1.0 Ha w=0.5 Ha (13.606 eV) target=1e-06
a=0.2000 Ha (5.442 eV) b=2.102498 c=1.151249 d=0.951249 s=0.693361 Ha
N=400 w=0.1 Ha: negative pivots in 20 CG steps=0, max residual=1.000
N=400 w=0.5 Ha: negative pivots in 20 CG steps=5, max residual=10.576
breakdown at step 5: w=0.326534 Ha, |pivot|=2e-14 Ha, nearest level 0.00241 Ha away
  MR residual steps 4,5: 0.243320 0.243320
N=80000: levels=20000, spacing at w=1.49e-04 Ha, Z=1.35180, m=0.5487
Re z, Im z (Ha) | kappa lnR measured_rate | n_Galerkin n_MR n_lower n_upper | max residual
real frequency below the gap (CG)
-0.50  0.000 |    3.72 1.14892 1.14892 |   12   12   12   13 | 1.00
 0.00  0.000 |   10.51 0.63760 0.63760 |   22   21   21   23 | 1.00
 0.10  0.000 |   20.02 0.45461 0.45461 |   30   29   29   32 | 1.00
 0.19  0.000 |  191.25 0.14487 0.14487 |   86   81   80  101 | 1.00
imaginary frequency (COCG)
 0.00  0.100 |    9.41 0.65729 0.65729 |   21   21   20   23 | 1.00
 0.00  0.500 |    4.01 0.88615 0.88615 |   16   16   16   17 | 1.00
 0.00  1.000 |    2.28 1.16560 1.16560 |   12   12   12   13 | 1.00
 0.00  2.000 |    1.44 1.60180 1.60180 |    9    9    9   10 | 1.00
above the gap with broadening (COCG)
 0.50  0.080 |   20.06 0.11447 0.11447 |  122  115  114  127 | 1.32
 0.50  0.040 |   40.07 0.05757 0.05757 |  242  223  222  252 | 2.59
 0.50  0.020 |   80.13 0.02883 0.02883 |  483  433  431  504 | 4.77
 0.50  0.010 |  160.25 0.01442 0.01442 |  966  843  839 1007 | 7.52
 0.50  0.005 |  320.49 0.00721 0.00721 | 1932 1638 1632 2013 | 9.48
  eta/s: 0.11538 0.05769 0.02885 0.01442 0.00721
  law s ln(1/target)/eta: 120 239 479 958 1916
  n ratio on halving eta: 1.984 1.996 2.000 2.000
  eta=0.01 Ha = 0.2721 eV; ln(1/target)=13.8155
at the threshold w=a (COCG)
 0.20  0.080 |   23.80 0.29199 0.29199 |   46   44   44   50 | 1.00
 0.20  0.040 |   47.57 0.20577 0.20577 |   63   61   60   71 | 1.00
 0.20  0.020 |   95.13 0.14525 0.14525 |   88   83   82  100 | 1.00
 0.20  0.010 |  190.25 0.10262 0.10262 |  121  113  111  142 | 1.00
 0.20  0.005 |  380.50 0.07253 0.07253 |  167  153  150  201 | 1.00
  sqrt(eta/d): 0.29000 0.20506 0.14500 0.10253 0.07250
  n ratio on halving eta: 1.370 1.397 1.375 1.380
eta=0, w=0.5 Ha, 2000 CG steps: min residual=0.564, max=4023.1, negative pivots=520
  MR residual k=500: 0.03565, k=2000: 0.01783, lower bound k=2000: 0.01207
N=400: levels=100, spacing at w=0.0298 Ha, nearest level 0.0121 Ha away
  eta=0.08 Ha: n=65, continuum law=120, max residual=1.3
  eta=0.02 Ha: n=71, continuum law=479, max residual=4.8
  eta=0.005 Ha: n=75, continuum law=1916, max residual=9.5
  eta=0.0001 Ha: n=77, continuum law=95791, max residual=23.9
  eta=0 Ha: n=77, continuum law=unbounded, max residual=24.3
```
